# Hydrogenic ZORA Energies, Their Exact Scaling, and Potential Shifts: verification in Python

```python
"""
Result under test, for one electron in V = -Z/r (Hartree atomic units):
  ZORA energy          eps = 2c^2 E / (2c^2 + E),  E = Dirac energy without rest energy
  scaled ZORA energy   eps / (1 + N) = E,  N = <sigma.p c^2/(2c^2-V)^2 sigma.p>
  constant shift D     ZORA energy of V + D is eps + D - eps*D/(2c^2), not eps + D
Radial form: G(r) is r times the large radial function, k the Dirac angular
quantum number, and the kinetic form is int c^2/(a-V) |G' + k G/r|^2 dr.
a = 2c^2 gives ZORA; a = 2c^2 + E gives the exact Dirac large component.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

c = 1.0 / fine_structure
gap = 2.0 * c**2
hartree_ev = physical_constants["Hartree energy in eV"][0]
Z = 83
n_basis = 28
decay = 60.0          # exponent of the Laguerre basis, 1/bohr
step = 0.01           # trapezoidal step in ln r
r = np.exp(np.arange(-30.0, 1.4, step))
weight = r * step


def basis(k, radius):
    """Orthonormal functions r^gamma exp(-decay r) L_j and the form G' + k G/r."""
    gamma = np.sqrt(k**2 - (Z / c)**2)
    x = 2.0 * decay * radius
    functions, sigma_p = [], []
    for j in range(n_basis):
        log_norm = 0.5 * (gammaln(j + 2*gamma + 1) - gammaln(j + 1)
                          - np.log(2.0 * decay))
        front = np.exp(gamma * np.log(x) - x / 2 - log_norm)
        poly = eval_genlaguerre(j, 2*gamma, x)
        slope = -eval_genlaguerre(j - 1, 2*gamma + 1, x) if j > 0 else 0.0 * x
        g = front * poly
        dg = (gamma / radius - decay) * g + 2.0 * decay * front * slope
        functions.append(g)
        sigma_p.append(dg + k * g / radius)
    return np.array(functions).T, np.array(sigma_p).T


tables = {k: basis(k, r) for k in (-1, 1, -2)}


def solve(potential, k, level, a=gap):
    """Eigenvalue, N and coefficients for V + sigma.p c^2/(a-V) sigma.p."""
    g, sp = tables[k]
    overlap = g.T @ (weight[:, None] * g)
    kinetic = sp.T @ ((weight * c**2 / (a - potential))[:, None] * sp)
    attraction = g.T @ ((weight * potential)[:, None] * g)
    values, vectors = eigh(kinetic + attraction, overlap)
    vector = vectors[:, level]
    small_norm = np.sum(weight * c**2 / (a - potential)**2 * (sp @ vector)**2)
    return values[level], small_norm, vector


def dirac(potential, k, level):
    """Dirac energy as the self-consistent root of the energy-dependent equation."""
    return brentq(lambda e: solve(potential, k, level, gap + e)[0] - e,
                  -c**2, 0.0, xtol=1e-10)


def dirac_coulomb_formula(n, k):
    gamma = np.sqrt(k**2 - (Z / c)**2)
    return c**2 * (1.0 / np.sqrt(1 + (Z / c / (n - abs(k) + gamma))**2) - 1)


coulomb = -Z / r
states = {"1s1/2": (1, -1, 0), "2s1/2": (2, -1, 1),
          "2p1/2": (2, 1, 0), "2p3/2": (2, -2, 0)}
tol = 1e-6            # hartree; rounding in the diagonalization is far smaller
shift = 10.0
print(f"Z = {Z}, c = {c:.6f} a.u., 2c^2 = {gap:.4f} hartree")
print("Hydrogenlike Bi, point nucleus; energies in hartree, N dimensionless")
result = {}
for name, (n, k, level) in states.items():
    e_dirac = dirac(coulomb, k, level)
    assert abs(e_dirac - dirac_coulomb_formula(n, k)) < tol
    eps, small, _ = solve(coulomb, k, level)
    assert abs(eps - gap * e_dirac / (gap + e_dirac)) < tol
    assert abs(small + eps / gap) < 1e-8
    scaled = eps / (1 + small)
    assert abs(scaled - e_dirac) < tol
    for d in (-100.0, shift, 1000.0):
        eps_d, small_d, _ = solve(coulomb + d, k, level)
        assert abs(eps_d - (eps + d - eps * d / gap)) < tol
        assert abs(eps_d - eps - d) > 1e-3
        assert abs(eps_d / (1 + small_d) - (e_dirac + d)) < tol
    # The shift that puts the Dirac level at zero makes ZORA exact for it.
    e_formula = dirac_coulomb_formula(n, k)
    assert abs(solve(coulomb - e_formula, k, level)[0]) < tol
    eps_shifted, small_shifted, _ = solve(coulomb + shift, k, level)
    result[name] = (e_dirac, eps, small, eps_shifted)
    print(f"{name}: Dirac {e_dirac:.5f}, ZORA {eps:.5f}, error {eps-e_dirac:.5f}")
    print(f"  N = {small:.8f}, scaled ZORA {scaled:.5f}")
    print(f"  V+{shift:.0f}: ZORA minus shift {eps_shifted-shift:.5f}, "
          f"violation {eps_shifted-shift-eps:.5f}")
    print(f"  V+{shift:.0f}: scaled ZORA minus shift "
          f"{eps_shifted/(1+small_shifted)-shift:.5f}")

# Contraction of the 1s large component and weight of the small component.
e1, eps1, n1, eps1_shifted = result["1s1/2"]
kappa = 1 + e1 / gap
gamma1 = np.sqrt(1 - (Z / c)**2)
_, n_dirac, v_dirac = solve(coulomb, -1, 0, gap + e1)
_, _, v_zora = solve(coulomb, -1, 0)
g_zora = tables[-1][0] @ v_zora
g_dirac = tables[-1][0] @ v_dirac
g_contracted = basis(-1, r / kappa)[0] @ v_dirac / np.sqrt(kappa)
g_contracted *= np.sign(np.sum(weight * g_contracted * g_zora))
assert np.max(np.abs(g_zora - g_contracted)) < 1e-6 * np.max(np.abs(g_zora))
assert abs(n_dirac - n1) < 1e-8
assert abs(n_dirac / (1 + n_dirac) + e1 / gap) < 1e-8
r_dirac = np.sum(weight * r * g_dirac**2)
r_zora = np.sum(weight * r * g_zora**2)
assert abs(r_zora / r_dirac - kappa) < 1e-7
print(f"1s gamma = {gamma1:.8f}, kappa = 1+E/(2c^2) = {kappa:.8f}")
print(f"1s mean radius: Dirac large component {r_dirac:.8f} bohr")
print(f"1s mean radius: ZORA {r_zora:.8f} bohr, ratio {r_zora/r_dirac:.8f}")
print(f"1s Dirac small-component weight = {n_dirac/(1+n_dirac):.8f}")
print(f"1s in keV: Dirac {e1*hartree_ev/1000:.4f}, ZORA {eps1*hartree_ev/1000:.4f}")

# A constant shift rescales the ZORA level spacing.
spacing = result["2p3/2"][1] - eps1
spacing_shifted = result["2p3/2"][3] - eps1_shifted
assert abs(spacing_shifted / spacing - (1 - shift / gap)) < 1e-8
print(f"2p3/2 - 1s spacing: Dirac {result['2p3/2'][0]-e1:.5f} hartree")
print(f"2p3/2 - 1s spacing: ZORA {spacing:.5f}, V+{shift:.0f} "
      f"{spacing_shifted:.5f} hartree")
print(f"spacing factor 1-D/(2c^2) = {1-shift/gap:.8f}")

# Screened model potential: the special Coulomb results must fail here.
mu = 5.0
screened = -(1 + (Z - 1) * np.exp(-mu * r)) / r
e_s = dirac(screened, -1, 0)
eps_s, n_s, _ = solve(screened, -1, 0)
scaled_s = eps_s / (1 + n_s)
big_shift = 1000.0
eps_b, n_b, _ = solve(screened + big_shift, -1, 0)
scaled_b = eps_b / (1 + n_b) - big_shift
h = 1.0
slope = (solve(screened, -1, 0, gap + h)[0]
         - solve(screened, -1, 0, gap - h)[0]) / (2 * h)
assert abs(slope + n_s) < 1e-7
closed = gap * e_s / (gap + e_s)
assert abs(eps_s - closed) > 1e-3
assert 1e-3 < abs(scaled_s - e_s) < abs(eps_s - e_s)
assert abs(scaled_b - scaled_s) > 1e-3
print(f"Screened model V = -(1+{Z-1} exp(-{mu:.0f} r))/r, lowest s state, hartree:")
print(f"  Dirac {e_s:.5f}, ZORA {eps_s:.5f}, scaled ZORA {scaled_s:.5f}")
print(f"  Coulomb relation would give ZORA {closed:.5f}")
print(f"  errors: ZORA {eps_s-e_s:.5f}, scaled ZORA {scaled_s-e_s:.5f}")
print(f"  V+{big_shift:.0f}: scaled ZORA minus shift {scaled_b:.5f}")
print(f"  slope d eps/da = {slope:.8f}, -N = {-n_s:.8f}")
print("all tests passed")
```

It prints:

```
Z = 83, c = 137.035999 a.u., 2c^2 = 37557.7301 hartree
Hydrogenlike Bi, point nucleus; energies in hartree, N dimensionless
1s1/2: Dirac -3836.36957, ZORA -4272.82086, error -436.45129
  N = 0.11376675, scaled ZORA -3836.36957
  V+10: ZORA minus shift -4271.68319, violation 1.13767
  V+10: scaled ZORA minus shift -3836.36957
2s1/2: Dirac -984.92115, ZORA -1011.44550, error -26.52434
  N = 0.02693042, scaled ZORA -984.92115
  V+10: ZORA minus shift -1011.17619, violation 0.26930
  V+10: scaled ZORA minus shift -984.92115
2p1/2: Dirac -984.92115, ZORA -1011.44550, error -26.52434
  N = 0.02693042, scaled ZORA -984.92115
  V+10: ZORA minus shift -1011.17619, violation 0.26930
  V+10: scaled ZORA minus shift -984.92115
2p3/2: Dirac -881.82976, ZORA -903.03234, error -21.20258
  N = 0.02404385, scaled ZORA -881.82976
  V+10: ZORA minus shift -902.79190, violation 0.24044
  V+10: scaled ZORA minus shift -881.82976
1s gamma = 0.79570812, kappa = 1+E/(2c^2) = 0.89785406
1s mean radius: Dirac large component 0.01561094 bohr
1s mean radius: ZORA 0.01401635 bohr, ratio 0.89785406
1s Dirac small-component weight = 0.10214594
1s in keV: Dirac -104.3929, ZORA -116.2694
2p3/2 - 1s spacing: Dirac 2954.53981 hartree
2p3/2 - 1s spacing: ZORA 3369.78852, V+10 3368.89129 hartree
spacing factor 1-D/(2c^2) = 0.99973374
Screened model V = -(1+82 exp(-5 r))/r, lowest s state, hartree:
  Dirac -3441.83524, ZORA -3831.85383, scaled ZORA -3441.71023
  Coulomb relation would give ZORA -3789.07015
  errors: ZORA -390.01859, scaled ZORA 0.12501
  V+1000: scaled ZORA minus shift -3441.76889
  slope d eps/da = -0.11335748, -N = -0.11335748
all tests passed
```
